# Recombination at dangling bonds with three charge states: test program

```python
# Result under test: steady state of a dangling bond with three charge states
# D+ (0 electrons), D0 (1), D- (2), fed by capture of free carriers only:
#   f+ : f0 : f- = a : 1 : b,  a = p cp0/(n cnp),  b = n cn0/(p cpm)
#   R = N (n cn0 + p cp0)/(1 + a + b)
# and its relation to two independent single-level traps of density N each.
# n, p: free electron and hole densities (cm^-3); N: defect density (cm^-3)
# cnp: electron capture by D+, cn0: electron capture by D0,
# cp0: hole capture by D0,     cpm: hole capture by D-   (all cm^3/s)
# Coefficients are passed as the tuple c = (cnp, cn0, cp0, cpm).
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, brentq
from scipy.special import gamma


def stationary(transitions, size):
    """Stationary probabilities from a list of (from, to, rate)."""
    K = np.zeros((size, size))
    for i, j, rate in transitions:
        K[j, i] += rate
        K[i, i] -= rate
    K /= np.abs(K).max()
    K[-1, :] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    return np.linalg.solve(K, rhs)


def master_bond(n, p, c):
    """Three-state master equation: occupations, electron and hole flux."""
    cnp, cn0, cp0, cpm = c
    f = stationary([(0, 1, n*cnp), (1, 0, p*cp0),
                    (1, 2, n*cn0), (2, 1, p*cpm)], 3)
    return f, n*(cnp*f[0] + cn0*f[1]), p*(cp0*f[1] + cpm*f[2])


def master_pair(n, p, c):
    """Two independent traps; states: 0 both empty, 1 lower full,
    2 both full, 3 only upper full."""
    cnp, cn0, cp0, cpm = c
    q = stationary([(0, 1, n*cnp), (1, 0, p*cp0), (3, 2, n*cnp),
                    (2, 3, p*cp0), (0, 3, n*cn0), (3, 0, p*cpm),
                    (1, 2, n*cn0), (2, 1, p*cpm)], 4)
    return q, n*(cnp*(q[0] + q[3]) + cn0*(q[0] + q[1]))


def formula_bond(n, p, c):
    cnp, cn0, cp0, cpm = c
    a, b = p*cp0/(n*cnp), n*cn0/(p*cpm)
    total = 1 + a + b
    return np.array([a, 1, b])/total, (n*cn0 + p*cp0)/total


def formula_ratio(n, p, c):
    cnp, cn0, cp0, cpm = c
    a, b = p*cp0/(n*cnp), n*cn0/(p*cpm)
    rn, rp = cn0/cnp, cp0/cpm
    w = n*cn0/(n*cn0 + p*cp0)
    return (1 + w*rp + (1 - w)*rn)*(1 + a + b)/(1 + a + b + rn*rp)


# ---- random cases: formulas against the master equations ----
rng = np.random.default_rng(7)
for _ in range(300):
    c = tuple(10**rng.uniform(-1, 1, 4))
    n, p = 10**rng.uniform(-1, 1, 2)
    f, r_el, r_ho = master_bond(n, p, c)
    q, r_pair = master_pair(n, p, c)
    f_form, r_form = formula_bond(n, p, c)
    assert np.allclose(f, f_form, rtol=1e-8, atol=1e-12)
    assert np.isclose(r_el, r_ho, rtol=1e-8)
    assert np.isclose(r_el, r_form, rtol=1e-8)
    # dropping the configuration "only upper full" gives the dangling bond
    assert np.allclose(q[:3]/q[:3].sum(), f, rtol=1e-8, atol=1e-12)
    assert np.isclose(q[3]/q[1], c[1]*c[2]/(c[0]*c[3]), rtol=1e-7)
    assert np.isclose(q[0] - q[2], (f[0] - f[2])*(1 - q[3]), atol=1e-10)
    ratio = r_pair/r_el
    assert np.isclose(ratio, formula_ratio(n, p, c), rtol=1e-8)
    assert 1 < ratio < 1 + max(c[1]/c[0], c[2]/c[3])

# ---- example parameters: rough values for light-soaked a-Si:H ----
N = 5e16
C = (1.5e-7, 3e-9, 2e-9, 5e-8)
cnp, cn0, cp0, cpm = C
rn, rp = cn0/cnp, cp0/cpm
s = 1e13                       # sqrt(n p), cm^-3
film_nm = 300.0
gap, E_lower, U, spread = 1.75, 0.80, 0.20, 0.15   # eV, from valence edge
Nc = Nv = 2e20                 # effective band densities, cm^-3
kB = const.k/const.e           # eV/K

# ---- limits of strong imbalance ----
_, r_e, _ = master_bond(1e16, 1e10, C)
assert np.isclose(r_e, 1e10*cpm, rtol=1e-3)
assert np.isclose(master_pair(1e16, 1e10, C)[1]/r_e, 1 + rp, rtol=1e-3)
_, r_e, _ = master_bond(1e10, 1e16, C)
assert np.isclose(r_e, 1e10*cnp, rtol=1e-3)
assert np.isclose(master_pair(1e10, 1e16, C)[1]/r_e, 1 + rn, rtol=1e-3)


# ---- extrema of the rate at fixed n p ----
def rate_bond(v, c=C, scale=s):
    return master_bond(scale*np.exp(v/2), scale*np.exp(-v/2), c)[1]


def rate_pair(v, c=C, scale=s):
    return master_pair(scale*np.exp(v/2), scale*np.exp(-v/2), c)[1]


def rate_single(v, ce, ch):
    n, p = s*np.exp(v/2), s*np.exp(-v/2)
    f = stationary([(0, 1, n*ce), (1, 0, p*ch)], 2)
    return n*ce*f[0]


def extrema(fun):
    v = np.linspace(-12, 12, 601)
    y = np.array([fun(t) for t in v])
    found = []
    for i in range(1, len(v) - 1):
        sign = 0
        if y[i] > y[i-1] and y[i] > y[i+1]:
            sign = -1
        if y[i] < y[i-1] and y[i] < y[i+1]:
            sign = 1
        if sign:
            res = minimize_scalar(lambda t: sign*fun(t)/y[i],
                                  bounds=(v[i-1], v[i+1]), method="bounded",
                                  options={"xatol": 1e-9})
            found.append((res.x, "maximum" if sign < 0 else "dip"))
    return found


found = extrema(rate_bond)
roots = np.roots([rp, -(1 - 3*rp), 1 - 3*rn, -rn])
assert np.all(np.abs(roots.imag) < 1e-12)
ratio_roots = np.sort(roots.real)*cp0/cn0
assert [k for _, k in found] == ["maximum", "dip", "maximum"]
assert np.allclose(np.exp([v for v, _ in found]), ratio_roots, rtol=1e-4)
for ce, ch in ((cnp, cp0), (cn0, cpm)):
    assert [k for _, k in extrema(lambda t: rate_single(t, ce, ch))] \
        == ["maximum"]


def curvature(fun, r, h=0.04):
    c = (1/r, 1.0, 1.0, 1/r)
    return (fun(h, c, 1.0) - 2*fun(0, c, 1.0) + fun(-h, c, 1.0))/h**2


r_bond, r_pair_limit = 1/6, 3 - 2*np.sqrt(2)
assert curvature(rate_bond, r_bond - 0.002) > 0
assert curvature(rate_bond, r_bond + 0.002) < 0
assert curvature(rate_pair, r_pair_limit - 0.002) > 0
assert curvature(rate_pair, r_pair_limit + 0.002) < 0


# ---- full model with thermal emission, spin weight 2 for D0 ----
def with_emission(n, p, T, shift=0.0):
    kT = kB*T
    e1 = E_lower + shift
    e2 = e1 + U
    en_zero = cnp*Nc*np.exp(-(gap - e1)/kT)/2
    en_minus = cn0*Nc*np.exp(-(gap - e2)/kT)*2
    ep_plus = cp0*Nv*np.exp(-e1/kT)*2
    ep_zero = cpm*Nv*np.exp(-e2/kT)/2
    up1, down1 = n*cnp + ep_plus, p*cp0 + en_zero
    up2, down2 = n*cn0 + ep_zero, p*cpm + en_minus
    f0 = 1/(1 + down1/up1 + up2/down2)
    fp, fm = f0*down1/up1, f0*up2/down2
    gross = n*cnp*fp + n*cn0*f0
    return (fp, f0, fm), gross - en_zero*f0 - en_minus*fm, gross


# equilibrium: no net rate, and grand-canonical occupations
for EF in (0.7, 0.9, 1.1):
    kT = kB*300
    n_eq, p_eq = Nc*np.exp(-(gap - EF)/kT), Nv*np.exp(-EF/kT)
    occ, net, gross = with_emission(n_eq, p_eq, 300)
    weights = np.array([1, 2*np.exp((EF - E_lower)/kT),
                        np.exp((2*EF - 2*E_lower - U)/kT)])
    assert np.allclose(occ, weights/weights.sum(), rtol=1e-9)
    assert abs(net) < 1e-9*gross


def emission_loss(n, p, T, points=901):
    """1 - (rate with emission)/(rate without), Gaussian spread of levels."""
    x = np.linspace(-4.5*spread, 4.5*spread, points)
    w = np.exp(-x**2/(2*spread**2))
    net = with_emission(n, p, T, x)[1]
    return 1 - np.sum(w*net)/np.sum(w)/formula_bond(n, p, C)[1]


assert abs(emission_loss(s, s, 300) - emission_loss(s, s, 300, 451)) < 1e-4
assert emission_loss(1e11, 1e11, 300) > emission_loss(1e13, 1e13, 300) \
    > emission_loss(1e15, 1e15, 300)
s_ten = 10**brentq(lambda t: emission_loss(10**t, 10**t, 300) - 0.1, 8, 15)

# ---- recombination through exponential band tails (rough parameters) ----
tail_c, tail_g, width_v, width_c = 1e-9, 4e21, 0.045, 0.030


def tail_rate(n, p, T=300, points=4001):
    kT = kB*T
    E = np.linspace(0, gap, points)
    g = tail_g*(np.exp(-E/width_v) + np.exp(-(gap - E)/width_c))
    n1, p1 = Nc*np.exp(-(gap - E)/kT), Nv*np.exp(-E/kT)
    y = g*tail_c*(n*p - n1*p1)/(n + p + n1 + p1)
    return np.sum((y[1:] + y[:-1])/2)*(E[1] - E[0])


assert np.isclose(tail_rate(s, s), tail_rate(s, s, points=8001), rtol=1e-3)

# ---- printed example ----
print("INPUTS (rough values, light-soaked a-Si:H)")
print(f"defect density N = {N:.1e} cm^-3, sqrt(np) = {s:.1e} cm^-3")
print(f"electron capture: by D+ {cnp:.1e}, by D0 {cn0:.1e} cm^3/s")
print(f"hole capture: by D0 {cp0:.1e}, by D- {cpm:.1e} cm^3/s")
print(f"r_n = {rn:.3f}, r_p = {rp:.3f}, r_n*r_p = {rn*rp:.2e}")
split = gap - kB*300*np.log(Nc*Nv/s**2)
print(f"quasi-Fermi splitting at 300 K = {split:.3f} eV")
print("OCCUPATIONS AND RATES (n, p in cm^-3; R in cm^-3 s^-1)")
print("n        p        f+      f0      f-      R          R2/R")
cases = [(s*10**(k/2), s*10**(-k/2)) for k in (-4, -2, 0, 2, 4)]
for n, p in cases:
    f, r, _ = master_bond(n, p, C)
    q = master_pair(n, p, C)[1]/r
    print(f"{n:.1e}  {p:.1e}  {f[0]:.4f}  {f[1]:.4f}  {f[2]:.4f}  "
          f"{N*r:.3e}  {q:.4f}")
a_mid, b_mid = cp0/cnp, cn0/cpm
R_mid = N*master_bond(s, s, C)[1]
print(f"at n = p: a = {a_mid:.5f}, b = {b_mid:.5f}")
print(f"at n = p: electron lifetime n/R = {s/R_mid*1e9:.3f} ns")
print(f"at n = p: current density of a {film_nm:.0f} nm film = "
      f"{const.e*R_mid*film_nm*1e-7*1e3:.2f} mA/cm^2")
print("EXTREMA OF R AT FIXED np")
for v, kind in found:
    print(f"{kind}: n/p = {np.exp(v):.4f}, "
          f"R = {N*rate_bond(v):.3e} cm^-3 s^-1")
print(f"neutral capture slower than charged, two maxima if r below: bond {r_bond:.4f}, pair {r_pair_limit:.4f}")
print("FOUR EQUAL COEFFICIENTS (r_n = r_p = 1)")
for x in (1.0, 10.0, 100.0):
    one = (1.0, 1.0, 1.0, 1.0)
    q = master_pair(x, 1.0, one)[1]/master_bond(x, 1.0, one)[1]
    print(f"n/p = {x:.0f}: R2/R = {q:.4f}")
print("NEGLECTED EFFECTS")
print(f"gap {gap:.2f} eV, levels {E_lower:.2f} and {E_lower+U:.2f} eV above "
      f"valence edge, spread {spread:.2f} eV")
print(f"band densities Nc = Nv = {Nc:.1e} cm^-3")
print(f"tails: {tail_g:.0e} cm^-3 eV^-1 at edge, widths {width_v*1e3:.0f} "
      f"(valence), {width_c*1e3:.0f} (conduction) meV")
print(f"tail capture coefficient = {tail_c:.0e} cm^3/s")
print("n/p      emission loss 300 K, 358 K (%)   tail rate/R (%)")
for n, p in cases:
    t = tail_rate(n, p)/(N*formula_bond(n, p, C)[1])
    print(f"{n/p:.0e}   {100*emission_loss(n, p, 300):.2f}   "
          f"{100*emission_loss(n, p, 358):.2f}   {100*t:.2f}")
print(f"emission loss reaches 10 % at n = p = {s_ten:.2e} cm^-3 (300 K)")
radius, attempt = 0.5, 1e12    # nm, 1/s
N_nm = N*1e-21
distance = gamma(4/3)*(3/(4*np.pi*N_nm))**(1/3)
slowest = min(min(n*cnp, p*cpm, n*cn0 + p*cp0) for n, p in cases)
reach = radius/2*np.log(attempt/slowest)
close = 1 - np.exp(-4*np.pi/3*N_nm*reach**3)
print(f"hopping: decay length {radius:.1f} nm, attempt rate {attempt:.0e} /s")
print(f"mean nearest-defect distance = {distance:.1f} nm")
print(f"hop rate there = {attempt*np.exp(-2*distance/radius):.1e} /s")
print(f"slowest capture rate in table = {slowest:.1e} /s")
print(f"hop as fast as that within {reach:.2f} nm: "
      f"{100*close:.2f} % of defects")
print(f"largest band filling n/Nc = {max(n for n, p in cases)/Nc:.1e}")
print("success")
```

Output:

```
INPUTS (rough values, light-soaked a-Si:H)
defect density N = 5.0e+16 cm^-3, sqrt(np) = 1.0e+13 cm^-3
electron capture: by D+ 1.5e-07, by D0 3.0e-09 cm^3/s
hole capture: by D0 2.0e-09, by D- 5.0e-08 cm^3/s
r_n = 0.020, r_p = 0.040, r_n*r_p = 8.00e-04
quasi-Fermi splitting at 300 K = 0.881 eV
OCCUPATIONS AND RATES (n, p in cm^-3; R in cm^-3 s^-1)
n        p        f+      f0      f-      R          R2/R
1.0e+11  1.0e+15  0.9926  0.0074  0.0000  7.445e+20  1.0200
1.0e+12  1.0e+14  0.5713  0.4285  0.0003  4.349e+21  1.0199
1.0e+13  1.0e+13  0.0124  0.9317  0.0559  2.329e+21  1.0312
1.0e+14  1.0e+12  0.0000  0.1429  0.8571  2.157e+21  1.0397
1.0e+15  1.0e+11  0.0000  0.0017  0.9983  2.496e+20  1.0400
at n = p: a = 0.01333, b = 0.06000
at n = p: electron lifetime n/R = 4.293 ns
at n = p: current density of a 300 nm film = 11.20 mA/cm^2
EXTREMA OF R AT FIXED np
maximum: n/p = 0.0145, R = 4.418e+21 cm^-3 s^-1
dip: n/p = 0.7352, R = 2.309e+21 cm^-3 s^-1
maximum: n/p = 13.9169, R = 3.194e+21 cm^-3 s^-1
neutral capture slower than charged, two maxima if r below: bond 0.1667, pair 0.1716
FOUR EQUAL COEFFICIENTS (r_n = r_p = 1)
n/p = 1: R2/R = 1.5000
n/p = 10: R2/R = 1.8347
n/p = 100: R2/R = 1.9804
NEGLECTED EFFECTS
gap 1.75 eV, levels 0.80 and 1.00 eV above valence edge, spread 0.15 eV
band densities Nc = Nv = 2.0e+20 cm^-3
tails: 4e+21 cm^-3 eV^-1 at edge, widths 45 (valence), 30 (conduction) meV
tail capture coefficient = 1e-09 cm^3/s
n/p      emission loss 300 K, 358 K (%)   tail rate/R (%)
1e-04   0.18   0.80   4.25
1e-02   0.44   2.00   1.89
1e+00   0.61   2.24   6.96
1e+02   1.05   3.66   3.81
1e+04   0.39   1.37   12.69
emission loss reaches 10 % at n = p = 6.06e+09 cm^-3 (300 K)
hopping: decay length 0.5 nm, attempt rate 1e+12 /s
mean nearest-defect distance = 15.0 nm
hop rate there = 7.6e-15 /s
slowest capture rate in table = 5.0e+03 /s
hop as fast as that within 4.78 nm: 2.26 % of defects
largest band filling n/Nc = 5.0e-06
success
```
